# Electrostatic interface phonons of a GaAs slab between nonpolar dielectrics

**Question.** A polar slab of thickness \(d\) fills \(|z|<d/2\). Nonpolar dielectrics with positive, frequency-independent relative permittivities \(\varepsilon_1\) and \(\varepsilon_2\) fill \(z<-d/2\) and \(z>d/2\). The slab responds as

\[
\varepsilon(\omega)=\varepsilon_\infty+\frac{S}{\omega_T^2-\omega^2},\qquad S>0,
\]

where \(\omega_T\) is the bulk transverse optical frequency, and \(\varepsilon\) vanishes at the longitudinal frequency \(\omega_L>\omega_T\). Neglect retardation, damping, free carriers and the dispersion of the bulk phonons, and take the interfaces as sharp. Consider potentials \(\phi=f(z)e^{i\mathbf q\cdot\mathbf r}\), with \(\mathbf r\) and \(\mathbf q\) in the plane and \(q=|\mathbf q|>0\).

## (a) Eliminate \(S\), and find the equation obeyed by \(f\) in each layer. What happens when \(\varepsilon=0\)?

**Answer.** Setting \(\varepsilon(\omega_L)=0\) gives \(S=\varepsilon_\infty\Delta\), with \(\Delta=\omega_L^2-\omega_T^2\). Hence

\[
\varepsilon(\omega)=\varepsilon_\infty\frac{(\omega_T^2-\omega^2)+(\omega_L^2-\omega_T^2)}{\omega_T^2-\omega^2}
=\varepsilon_\infty\frac{\omega^2-\omega_L^2}{\omega^2-\omega_T^2}.
\]

Without retardation the electric field is \(\mathbf E=-\nabla\phi\). With no free charge, the displacement \(\mathbf D=\varepsilon_0\varepsilon\mathbf E\) has zero divergence, so \(\nabla\cdot(\varepsilon\nabla\phi)=0\). The permittivity is uniform within a layer. Where it is finite and nonzero it can be divided out, leaving

\[
f''=q^2f .
\]

If \(\varepsilon=0\) in the slab, this division is not allowed. Then \(\mathbf D=0\) inside, and continuity of its normal component forces the normal field just outside to vanish. A decaying exterior potential with zero slope at the face is zero everywhere outside. Any \(f\) that vanishes at both faces is then allowed inside. These are the confined longitudinal modes at \(\omega_L\). The interface modes sought here have \(\varepsilon\neq0\).

## (b) Match the fields at both faces. How many interface modes are there for each \(q\), and in what frequency range do they lie?

**Answer.** Let \(A=f(-d/2)\) and \(B=f(d/2)\). Outside, the decaying solutions are

\[
f=Ae^{q(z+d/2)}\quad(z<-d/2),\qquad
f=Be^{-q(z-d/2)}\quad(z>d/2).
\]

Inside, the solution with the same face values is

\[
f=\frac{A\sinh[q(d/2-z)]+B\sinh[q(d/2+z)]}{\sinh(qd)} .
\]

The potential is therefore already continuous. Write \(x=qd\), \(s=\sinh x\) and \(c=\cosh x\). The interior slopes at the left and right faces are

\[
f'(-d/2)=\frac{q(B-cA)}{s},\qquad f'(d/2)=\frac{q(cB-A)}{s}.
\]

The exterior slopes are \(qA\) and \(-qB\). Continuity of \(\varepsilon f'\), with \(\varepsilon=-\eta\), gives

\[
\varepsilon_1A=-\frac{\eta(B-cA)}{s},\qquad
-\varepsilon_2B=-\frac{\eta(cB-A)}{s}.
\]

Multiplying by \(s\) and collecting terms,

\[
(\eta c-\varepsilon_1s)A=\eta B,\qquad
(\eta c-\varepsilon_2s)B=\eta A. \tag{1}
\]

Since \(\eta\neq0\), if one face value vanishes so does the other. For a nonzero mode the two equations can thus be multiplied and \(AB\) cancelled:

\[
(\eta c-\varepsilon_1s)(\eta c-\varepsilon_2s)=\eta^2 .
\]

Expanding, using \(c^2-1=s^2\), and dividing by \(s^2\) gives

\[
\eta^2-(\varepsilon_1+\varepsilon_2)\coth x\,\eta+\varepsilon_1\varepsilon_2=0. \tag{2}
\]

Because \(\coth^2x=1+1/\sinh^2x\), the discriminant is

\[
(\varepsilon_1+\varepsilon_2)^2\coth^2x-4\varepsilon_1\varepsilon_2
=(\varepsilon_1-\varepsilon_2)^2+\frac{(\varepsilon_1+\varepsilon_2)^2}{\sinh^2x}>0. \tag{3}
\]

There are two distinct real roots. Their sum and product are positive, so both roots are positive, and the slab permittivity is negative in both modes.

To obtain the frequencies, set \(\varepsilon(\omega)=-\eta\):

\[
\varepsilon_\infty(\omega^2-\omega_L^2)=-\eta(\omega^2-\omega_T^2).
\]

Solving for \(\omega^2\),

\[
\omega^2=\frac{\varepsilon_\infty\omega_L^2+\eta\omega_T^2}{\varepsilon_\infty+\eta}
=\omega_T^2+\frac{\varepsilon_\infty\Delta}{\varepsilon_\infty+\eta}. \tag{4}
\]

For positive \(\eta\) this lies strictly between \(\omega_T^2\) and \(\omega_L^2\), and it decreases as \(\eta\) grows. There are therefore exactly two interface modes for each \(q>0\), both between \(\omega_T\) and \(\omega_L\).

## (c) Let \(\varepsilon_1=\varepsilon_2=\varepsilon_b\). Find the two branches, their parity and their behaviour at small \(qd\).

**Answer.** The structure is now symmetric, so take \(B=A\) for an even potential and \(B=-A\) for an odd one. Equation (1) gives

\[
\eta_-=\varepsilon_b\frac{s}{c-1}=\varepsilon_b\coth\frac{x}{2}\quad\text{(even)},\qquad
\eta_+=\varepsilon_b\frac{s}{c+1}=\varepsilon_b\tanh\frac{x}{2}\quad\text{(odd)}.
\]

The half-angle forms follow from \(s=2\sinh(x/2)\cosh(x/2)\), \(c-1=2\sinh^2(x/2)\) and \(c+1=2\cosh^2(x/2)\). By (4),

\[
\omega_\pm^2=\omega_T^2+\frac{\varepsilon_\infty\Delta}{\varepsilon_\infty+\eta_\pm}. \tag{5}
\]

Since \(\eta_->\eta_+\), the even branch \(\omega_-\) is the lower one.

For small \(x\), \(\eta_-\approx2\varepsilon_b/x\) is large and \(\eta_+\approx\varepsilon_bx/2\) is small. To first order in \(x\),

\[
\omega_-^2\approx\omega_T^2+\frac{\varepsilon_\infty\Delta}{2\varepsilon_b}\,qd .
\]

For the odd branch,

\[
\omega_L^2-\omega_+^2=\Delta-\frac{\varepsilon_\infty\Delta}{\varepsilon_\infty+\eta_+}
=\frac{\Delta\,\eta_+}{\varepsilon_\infty+\eta_+}
\approx\frac{\varepsilon_b\Delta}{2\varepsilon_\infty}\,qd .
\]

In a thin slab the even potential is nearly constant across the thickness, so its field lies mainly in the plane. The odd potential changes sign across the slab, and its field is mainly normal to the plane. This normal polarization puts opposite charges on the two faces, whose field supplies the extra restoring force of a longitudinal mode.

## (d) For equal claddings, find the separation of the branches and its form at large \(qd\).

**Answer.** Put \(t=\tanh(x/2)\). From (5),

\[
\omega_+^2-\omega_-^2
=\varepsilon_\infty\Delta\left[\frac1{\varepsilon_\infty+\varepsilon_bt}-\frac1{\varepsilon_\infty+\varepsilon_b/t}\right].
\]

Over a common denominator this is

\[
\omega_+^2-\omega_-^2=
\frac{\varepsilon_\infty\varepsilon_b\Delta(1/t-t)}
{\varepsilon_\infty^2+\varepsilon_b^2+\varepsilon_\infty\varepsilon_b(t+1/t)} .
\]

The identities \(1/t-t=2/\sinh x\) and \(1/t+t=2\coth x\), followed by multiplication of numerator and denominator by \(\sinh x\), give

\[
\omega_+^2-\omega_-^2=
\frac{2\varepsilon_\infty\varepsilon_b\Delta}
{(\varepsilon_\infty^2+\varepsilon_b^2)\sinh x+2\varepsilon_\infty\varepsilon_b\cosh x}.
\]

The denominator increases with \(x\), so the separation of the squared frequencies decreases steadily. Writing the hyperbolic functions as exponentials and collecting the coefficients of \(e^x\) and \(e^{-x}\),

\[
\omega_+^2-\omega_-^2=
\frac{4\varepsilon_\infty\varepsilon_b\Delta\,e^{-qd}}
{(\varepsilon_\infty+\varepsilon_b)^2-(\varepsilon_\infty-\varepsilon_b)^2e^{-2qd}}. \tag{6}
\]

This tends to zero: the branches merge. Both \(\eta_+\) and \(\eta_-\) tend to \(\varepsilon_b\), so the common limit is

\[
\omega_s^2=\frac{\varepsilon_\infty\omega_L^2+\varepsilon_b\omega_T^2}{\varepsilon_\infty+\varepsilon_b},
\]

the frequency of one isolated interface, where \(\varepsilon=-\varepsilon_b\). Since \(\coth(x/2)>1>\tanh(x/2)\), the even branch approaches from below and the odd branch from above. Dividing (6) by \(\omega_++\omega_-\approx2\omega_s\) gives the leading form

\[
\omega_+-\omega_-\approx
\frac{2\varepsilon_\infty\varepsilon_b\Delta}{\omega_s(\varepsilon_\infty+\varepsilon_b)^2}e^{-qd}. \tag{7}
\]

Equation (1) shows the origin of the exponential. Divided by \(s\), its first member reads \((\eta\coth x-\varepsilon_b)A=(\eta/\sinh x)B\). The term joining the two faces is proportional to \(1/\sinh x\approx2e^{-x}\), the tail of one face's potential at the other.

## (e) Do the branches also merge when \(\varepsilon_1\neq\varepsilon_2\)?

**Answer.** They do not. Substituting \(\coth x=1+2/(e^{2x}-1)\) in (2) and factoring the part that remains at large \(x\) gives

\[
(\eta-\varepsilon_1)(\eta-\varepsilon_2)=\frac{2(\varepsilon_1+\varepsilon_2)\eta}{e^{2x}-1}.
\]

The right side vanishes at large \(x\), so the roots tend to \(\varepsilon_1\) and \(\varepsilon_2\). Each face keeps its own single-interface frequency, and a gap remains. Merging therefore requires equal cladding permittivities as well as large \(qd\).

By (3), the distance between the roots is

\[
\sqrt{(\varepsilon_1-\varepsilon_2)^2+(\varepsilon_1+\varepsilon_2)^2/\sinh^2x}.
\]

For nearly equal claddings it first falls as in the symmetric case. It levels off once \(\sinh x\) exceeds about \((\varepsilon_1+\varepsilon_2)/|\varepsilon_1-\varepsilon_2|\).

## (f) Evaluate the branches for a 10 nm undoped GaAs slab between diamond-like claddings. Then replace one cladding by vacuum.

Use the rough values \(\hbar\omega_T=33\) meV, \(\hbar\omega_L=36\) meV, \(\varepsilon_\infty=11\) and \(\varepsilon_b=6\).

**Answer.** In energy units, \(\hbar^2\Delta=36^2-33^2=207\ \text{meV}^2\) and \(\varepsilon_\infty\hbar^2\Delta=2277\ \text{meV}^2\). At \(qd=1\), \(\tanh(1/2)=0.46212\), so

\[
\eta_-=6/0.46212=12.984,\qquad \eta_+=6\times0.46212=2.773 .
\]

Equation (5) then gives

\[
\hbar\omega_-=\sqrt{1089+2277/23.984}=34.408\ \text{meV},
\]
\[
\hbar\omega_+=\sqrt{1089+2277/13.773}=35.416\ \text{meV}.
\]

The merged energy is \(\sqrt{1089+2277/17}=34.971\) meV, or 8.456 THz. Other points, with thickness and permittivities held fixed, are:

| \(qd\) | Even (meV) | Odd (meV) | Splitting (meV) |
|---|---|---|---|
| 0.5 | 33.958 | 35.660 | 1.702 |
| 1 | 34.408 | 35.416 | 1.008 |
| 2.48 | 34.854 | 35.081 | 0.227 |
| 5 | 34.961 | 34.980 | 0.018 |

The digits resolve the splitting within the model; they do not express the accuracy of the rough inputs.

At \(qd=1\), the leading form (7) gives 0.995 meV, already within 1.4% of the full splitting. The second term in the denominator of (6) is a fraction \((25/289)e^{-2}\approx1.2\%\) of the first; the rest of the difference comes from replacing \(\omega_++\omega_-\) by \(2\omega_s\).

With vacuum on one side, the second limiting energy is \(\sqrt{1089+2277/12}=35.760\) meV. The gap that remains is \(35.760-34.971=0.789\) meV.

These results can be compared with a direct finite-element solution of \(\nabla\cdot(\varepsilon\nabla\phi)=0\), which assumes neither exponential potentials nor parity. At \(qd=1\) with equal claddings it gives 34.4084 and 35.4164 meV. At \(qd=7\) with permittivities 6 and 1 it gives a gap of 0.789 meV. Multiplying the equation by \(\omega^2-\omega_T^2\) makes it a matrix eigenproblem for \(\omega^2\), but adds spurious roots at \(\omega_T\), which are discarded.

## (g) Does an electron emitting an interface phonon see two branches? Which neglected effects matter in a real channel?

Consider threshold emission that leaves the electron at rest in the plane, within one subband. Take an electron mass of \(0.067m_e\) and a room-temperature phonon lifetime of 2 ps, both rough.

**Answer.** The electron gives up all its in-plane momentum, so \(\hbar^2q^2/(2m)=\hbar\omega\). Using the merged energy,

\[
q=\frac{\sqrt{2m\hbar\omega_s}}{\hbar}=0.248\ \text{nm}^{-1},\qquad qd=2.48 .
\]

The splitting there is 0.227 meV. The lifetime corresponds to a linewidth \(\hbar/\tau=0.329\) meV, which is larger, so the two lines overlap: two Lorentzian lines of equal strength would show only a 2% dip between them. This depends on the rough lifetime. Above 2.9 ps the linewidth falls below the splitting, and at 3.5 ps the dip is about 29%. Splitting and linewidth are equal at \(qd=2.11\). This equality marks strong overlap, not a sharp limit of resolution, which also depends on the line shapes and their strengths. The undamped frequencies remain distinct at every finite \(qd\).

Parity gives a further restriction. In a symmetric well, the electron density of one subband is even in \(z\), so its overlap with the odd potential vanishes. Of the two interface modes, emission within that subband then involves only the even one, whose energy is 0.12 meV below the merged value. It is not the main channel here. The confined longitudinal modes of (a) with even potential also couple within the subband. For a hard-wall ground state at this wavevector they carry about 74% of the squared coupling, almost all from the lowest one, against 26% for the even interface mode.

The phonon energies and \(\varepsilon_\infty\) are typical of GaAs, and they imply a static permittivity \(11\times36^2/33^2=13.1\), close to the rough value of 13 for the material. The diamond-like cladding is a chosen nonpolar case. A GaAs channel may instead be bounded by AlGaAs, which is polar. Its permittivity depends on frequency and its own lattice vibrations add branches, so the present two-branch result does not apply unchanged. The sensitivity to the cladding is visible in (f): lowering its permittivity from 6 to 1 raises the single-interface energy by 0.789 meV.

Free carriers can also change the branches. Spread uniformly through the slab, \(10^{12}\ \text{cm}^{-2}\) electrons have a bulk plasma energy of 43 meV, above both bulk phonon energies. This warns that plasma and lattice oscillations may have to be treated together. At this density the gas is also degenerate: the Fermi energy is about 36 meV, and at room temperature the state at rest is about 75% occupied, so threshold emission into it is largely blocked. At \(10^{10}\ \text{cm}^{-2}\) the plasma energy is 4.3 meV. Neither value gives the shift at threshold. There \(\hbar^2q^2/(2m)\) equals the phonon energy by definition, so the phonon can excite single electrons and a local Drude response does not apply. The response of the occupied subband at that wavevector is needed instead, and the Drude shift listed in the numerical output should not be used.

Three further effects were neglected:

- **Retardation** shifts the branches by less than \(10^{-4}\) meV at \(qd=0.5\). The electrostatic treatment fails near the cladding light line, at \(qd\approx0.004\), so the small-\(qd\) formulas must not be continued to \(q=0\).
- **Nonparabolicity** of the conduction band, with a rough coefficient of 0.6 eV\(^{-1}\), raises the threshold wavevector by about 1% for an electron in bulk material. In a 10 nm well the confinement energy adds to this, and for hard walls the rise is about 4%. Because the splitting falls exponentially with \(qd\), this lowers its threshold value by about 10%. These figures assume an isotropic correction. The band anisotropy of GaAs raises the in-plane mass in a well further, and can roughly double both figures.
- **Bulk dispersion** is estimated by letting the longitudinal energy fall smoothly to a rough 30 meV at the zone edge. For the in-plane wavevector alone, the drop is 0.007 meV at threshold and 0.030 meV at \(qd=5\), where it exceeds the calculated splitting of 0.018 meV. Confined longitudinal modes also have wavevectors of about \(n\pi/d\) across the slab. The same dispersion brings those with \(n=9\) and \(n=10\) down to about 35.09 and 34.89 meV at threshold, close in energy to the interface modes. Closeness alone does not imply mixing: in a symmetric slab only modes of the same parity can mix. For potentials that vanish at the faces, \(n=9\) is even and lies next to the odd interface mode, while \(n=10\) is odd and lies next to the even one, so these close pairs cannot mix; the nearest partners of the same parity are about 0.2 meV away. The strength of any mixing depends on the mechanical conditions at the faces, which are not treated here. The calculated splittings therefore belong to the dispersionless model and should not be read as predictions for GaAs.

The full set of values is in the numerical output.

## Computed results

```
TO, LO phonon energies (rough): 33.0, 36.0 meV
eps_inf, cladding eps_b (rough): 11.0, 6.0
static slab permittivity: 13.09
slab thickness: 10.0 nm
E_LO^2 - E_TO^2: 207.0 meV^2
merged energy, equal claddings: 34.971 meV
merged frequency: 8.456 THz
tanh(qd/2) at qd=1: 0.46212
slab eps at qd=1, even: -12.9837
slab eps at qd=1, odd: -2.7727
qd; q (1/nm); even, odd, splitting, asymptotic splitting (meV)
0.500; 0.0500; 33.9580, 35.6596, 1.70159, 1.63982
1.000; 0.1000; 34.4084, 35.4165, 1.00806, 0.99460
2.480; 0.2480; 34.8543, 35.0809, 0.22660, 0.22644
5.000; 0.5000; 34.9614, 34.9797, 0.01822, 0.01822
7.000; 0.7000; 34.9693, 34.9718, 0.00247, 0.00247
finite elements: qd; even, odd, splitting (meV)
0.5; 33.9579, 35.6596, 1.70162
1.0; 34.4084, 35.4164, 1.00808
5.0; 34.9614, 34.9796, 0.01821
7.0; 34.9694, 34.9718, 0.00246
largest finite-element difference: 4.9e-05 meV
vacuum-side single-interface energy: 35.760 meV
gap left, eps 6 and vacuum: 0.789 meV
same gap, finite elements at qd=7: 0.789 meV
electron mass ratio (rough): 0.067
threshold emission wavevector: 0.2480 1/nm
nonparabolicity (rough): 0.6 1/eV
its increase of that wavevector: 1.04 percent
retardation shift at qd=0.5, even: -2.7e-05 meV
retardation shift at qd=0.5, odd: -1.8e-05 meV
qd at the cladding light line: 4.3e-03
lattice constant (rough): 0.565 nm
zone-edge LO energy (rough): 30.0 meV
bulk LO drop at threshold q: 0.0074 meV
bulk LO drop at qd=5: 0.0299 meV
phonon lifetime at 300 K (rough): 2.0 ps
phonon linewidth hbar/lifetime: 0.329 meV
qd where splitting equals linewidth: 2.11
plasma energy at 1e+10 cm^-2: 4.33 meV
plasma energy at 1e+12 cm^-2: 43.25 meV
Drude shift, odd mode, threshold q, 1e+10 cm^-2: 0.0212 meV
```
